# Landau ladder of a parabolic band

In a magnetic field the components of the wave vector stop commuting. For a parabolic band this one fact gives the level spacing, and with a spin doublet it also gives the Zeeman term. The six problems below derive both, count the states in each level, and apply the result to a model GaN two-dimensional electron gas.

**Conventions**

- SI units; $e>0$, so the electron has charge $-e$.
- The field is uniform, $\mathbf B=\nabla\times\mathbf A=B\hat{\mathbf z}$ with $B>0$.
- The envelope function sees the wave-vector operator $\mathbf k=-i\nabla+e\mathbf A/\hbar$.
- The magnetic length is $\ell=\sqrt{\hbar/eB}$ and the cyclotron frequency is $\omega_c=eB/m^*$.
- $m_0$ is the free-electron mass, $\mu_B=e\hbar/2m_0$, and $\sigma_z=\pm1$ labels spin along $\hat{\mathbf z}$.

The band is treated in the one-band effective-mass approximation: its energy is quadratic in $\mathbf k$, and the operator above replaces the number $\mathbf k$.

## Problem 1: The commutator

Find $[k_x,k_y]$ without choosing a gauge.

**Solution.** The two derivatives commute with each other, and so do the two components of $\mathbf A$. The mixed terms remain. For any function $g(x,y)$, the product rule gives $[-i\partial_x,g]=-i\,\partial_x g$. Hence

$$[k_x,k_y]=\frac{e}{\hbar}\Big([-i\partial_x,A_y]+[A_x,-i\partial_y]\Big)=-\frac{ie}{\hbar}\left(\partial_xA_y-\partial_yA_x\right).$$

The bracket is $B_z=B$, so

$$[k_x,k_y]=-\frac{ieB}{\hbar}=-\frac{i}{\ell^2}.$$

The vector potential enters through its curl alone, so every gauge gives the same commutator. The same calculation for the other pairs gives $B_x$ and $B_y$, which vanish, so $k_z$ commutes with $k_x$ and $k_y$. In vector form, $\mathbf k\times\mathbf k=-ie\mathbf B/\hbar$.

## Problem 2: Ladder operators

Define

$$a=\frac{\ell}{\sqrt2}(k_x-ik_y),\qquad a^\dagger=\frac{\ell}{\sqrt2}(k_x+ik_y).$$

Show that $[a,a^\dagger]=1$, and express $k_x^2+k_y^2$ through $a^\dagger a$.

**Solution.** Expand the commutator:

$$[a,a^\dagger]=\frac{\ell^2}{2}\Big(i[k_x,k_y]-i[k_y,k_x]\Big)=i\ell^2[k_x,k_y]=1.$$

Now expand the product, keeping the order of the factors:

$$a^\dagger a=\frac{\ell^2}{2}\Big(k_x^2+k_y^2-i[k_x,k_y]\Big)=\frac{\ell^2}{2}\left(k_x^2+k_y^2\right)-\frac12.$$

Therefore

$$k_x^2+k_y^2=\frac{2}{\ell^2}\left(a^\dagger a+\frac12\right).$$

The $\tfrac12$ comes from the commutator. The sign in the definition of $a$ matters too: if $\mathbf B$ pointed along $-\hat{\mathbf z}$, the commutator would change sign, and $a$ and $a^\dagger$ would exchange roles.

## Problem 3: The energy ladder

Find the energies of a spinless electron with

$$H=\frac{\hbar^2}{2m^*}\left(k_x^2+k_y^2+k_z^2\right).$$

**Solution.** Insert the result of Problem 2 and use $\hbar^2/(m^*\ell^2)=\hbar eB/m^*=\hbar\omega_c$:

$$H=\hbar\omega_c\left(a^\dagger a+\frac12\right)+\frac{\hbar^2k_z^2}{2m^*}.$$

*Which eigenvalues are possible?* Let $a^\dagger a\,\psi=\lambda\psi$ with $\psi$ normalised in the plane. Then $\lambda=\lVert a\psi\rVert^2\ge0$. The commutator gives $a^\dagger a\,(a\psi)=(\lambda-1)\,a\psi$, so each application of $a$ lowers the eigenvalue by one. The sequence must end before it turns negative, and it can end only if $a$ produces zero. The last state then has eigenvalue 0, so $\lambda$ is a non-negative integer $n$.

*Does the bottom state exist?* Choose the Landau gauge $\mathbf A=(0,Bx,0)$ and write $\psi=e^{iqy}\varphi(x)$. Such a state is normalised in $x$, and per unit length in $y$. With $X=-q\ell^2$,

$$a=-\frac{i}{\sqrt2}\left[\ell\frac{d}{dx}+\frac{x-X}{\ell}\right].$$

The equation $a\varphi_0=0$ has one solution up to a factor:

$$\varphi_0(x)\propto\exp\left[-\frac{(x-X)^2}{2\ell^2}\right].$$

It is normalisable, so the ladder has a bottom for every $q$. Since $\lVert a^\dagger\psi\rVert^2=(n+1)\lVert\psi\rVert^2$ is never zero, all higher rungs exist as well.

In this gauge $\mathbf A$ has no $z$ component and does not depend on $z$, so $k_z=-i\partial_z$ has plane-wave eigenfunctions. Using $k_z$ for its eigenvalue too,

$$E_n(k_z)=\hbar\omega_c\left(n+\frac12\right)+\frac{\hbar^2k_z^2}{2m^*},\qquad n=0,1,2,\dots$$

## Problem 4: Spin from the same commutator

(a) For a free electron, take the Pauli Hamiltonian $H=\hbar^2(\boldsymbol\sigma\cdot\mathbf k)^2/2m_0$. Find its spin term.

(b) Let the quadratic Hamiltonian of a band's spin doublet contain the additional term $(\hbar^2/2m_0)\,i\gamma\sigma_z[k_x,k_y]$, with $\gamma$ real and covering all spin contributions. Find $g^*$, defined by the Zeeman term $\tfrac12g^*\mu_BB\sigma_z$.

**Solution.** (a) The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\sum_k\epsilon_{ijk}\sigma_k$, so

$$(\boldsymbol\sigma\cdot\mathbf k)^2=k^2+i\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k)=k^2+\frac{\sigma_z}{\ell^2}.$$

The spin term is $\hbar^2\sigma_z/(2m_0\ell^2)=\mu_BB\sigma_z$. This corresponds to a $g$ factor of 2, with the spin-up state higher in energy.

(b) Since $i[k_x,k_y]=1/\ell^2$, the additional term equals $\gamma\mu_BB\sigma_z$. Thus $g^*=2\gamma$, and part (a) is the case $\gamma=1$.

At $B=0$ the commutator vanishes, so $\gamma$ leaves no trace in the zero-field dispersion. Two bands with the same $m^*$ can therefore differ in $g^*$. With spin included,

$$E_{n,\pm}(k_z)=\hbar\omega_c\left(n+\frac12\right)+\frac{\hbar^2k_z^2}{2m^*}\pm\frac12g^*\mu_BB.$$

## Problem 5: States per level

For motion in the plane, find the number of states per unit area in one level $n$ of one spin. Compare it with the zero-field density of states.

**Solution.** In the Landau gauge, each $q$ contributes one state to level $n$, and its energy does not depend on $q$. Its normalised profile is $\varphi_n(x-X)$ with $X=-q\ell^2$. For a length $L_y$ with periodic boundary conditions, the plane wave contributes a density $1/L_y$, and neighbouring $q$ values are $2\pi/L_y$ apart. As $L_y\to\infty$, the sum over states becomes an integral:

$$n_L=\int_{-\infty}^{\infty}\frac{dq}{2\pi}\,\left|\varphi_n(x+q\ell^2)\right|^2=\frac{1}{2\pi\ell^2}=\frac{eB}{h}.$$

The substitution $u=x+q\ell^2$ gives the factor $1/\ell^2$, and normalisation does the rest. The density depends neither on $x$ nor on $n$, and $m^*$ has dropped out.

At zero field, states of one spin with energy up to $E$ fill a disc of area $\pi k^2=2\pi m^*E/\hbar^2$ in wave-vector space. Dividing by $(2\pi)^2$ gives $m^*E/(2\pi\hbar^2)$ states per unit area. The ladder has the average density

$$\frac{n_L}{\hbar\omega_c}=\frac{eB/h}{\hbar eB/m^*}=\frac{m^*}{2\pi\hbar^2},$$

which is the same. Level $n$ thus holds as many states as the zero-field band has between $n\hbar\omega_c$ and $(n+1)\hbar\omega_c$, and it sits at the centre of that window.

## Problem 6: A model GaN electron gas at 15 T

A GaN layer confines electrons along its $c$ axis, and the field of 15 T points along the same axis. Use these assumed model parameters: in-plane mass $m^*=$ 0.2 $m_0$, $g^*=$ 2, and sheet density $n_s=$ 3 × 10¹² cm⁻². Take non-interacting electrons at zero temperature, no disorder, no terms linear in $\mathbf k$, and one occupied subband with bottom energy $E_0$.

(a) Adapt the energy formula to the confined layer.

(b) Calculate the scales of the ladder.

(c) Find the occupied levels and the Fermi energy.

(d) At fixed density, which field empties the highest occupied level?

**Solution.** (a) The confining potential $V(z)$ does not commute with $k_z$, so $\hbar^2k_z^2/2m^*$ is no longer a separate constant of the motion. The $z$ motion still separates from the in-plane motion, and its bound-state energy $E_0$ replaces the $k_z$ term:

$$E_{n,\pm}=E_0+\hbar\omega_c\left(n+\frac12\right)\pm\frac12g^*\mu_BB.$$

(b) The formulas above give:

| Quantity | Formula | Model value |
|---|---|---|
| Magnetic length | $\sqrt{\hbar/eB}$ | 6.62 nm |
| Ladder spacing | $\hbar eB/m^*$ | 8.68 meV |
| Spin splitting | $g^*\mu_BB$ | 1.74 meV |
| States per spin level | $eB/h$ | 3.63 × 10¹¹ cm⁻² |

The ratio of spin splitting to ladder spacing is $g^*m^*/2m_0=$ 0.20, independent of the field. It is below one, so both spin levels of one $n$ lie below those of the next.

(c) The filling factor counts occupied spin levels:

$$\nu=\frac{n_s}{eB/h}.$$

Here $\nu=$ 8.27. Eight spin levels are full, and the ninth is partly filled:

| $n$ | $E_{n,-}-E_0$ (meV) | $E_{n,+}-E_0$ (meV) | Occupation |
|---|---|---|---|
| 0 | 3.47 | 5.21 | both full |
| 1 | 12.2 | 13.9 | both full |
| 2 | 20.8 | 22.6 | both full |
| 3 | 29.5 | 31.3 | both full |
| 4 | 38.2 | 39.9 | lower level filled to a fraction 0.27, upper empty |

The Fermi energy lies in the partly filled level:

$$E_F-E_0=\frac92\hbar\omega_c-\frac12g^*\mu_BB.$$

This is 38.2 meV. The premise of one occupied subband requires the lowest spin level of the second subband to lie above this energy.

(d) Raising the field gives each level more room. The ninth level becomes empty when eight levels hold all the electrons, $8eB_8/h=n_s$:

$$B_8=\frac{hn_s}{8e}.$$

For the model this is 15.5 T, an increase of 0.51 T. The mass is absent from $B_8$: it sets the energies of the levels, while the field and the density set how many are filled. The $g$ factor and the mass together fix the order in which the levels fill.